# Hard-sphere diameter of zinc vapour from its viscosity

## The readings and the question

A viscometer filled with zinc vapour gives the following viscosities near 900 K. The values are made for this exercise and rounded as data are.

| Temperature (K) | Viscosity (Pa s) |
|---|---|
| 860 | 3.67 × 10⁻⁵ |
| 880 | 3.66 × 10⁻⁵ |
| 900 | 3.75 × 10⁻⁵ |
| 920 | 3.76 × 10⁻⁵ |
| 940 | 3.83 × 10⁻⁵ |

Three kinds of error are specified for the exercise:

- independent random errors of equal, unknown variance in the five viscosities;
- a common relative calibration error of the viscosities, with standard uncertainty 1 %;
- a common relative error of the temperature scale, with standard uncertainty 0.5 %.

The vapour is modelled as a dilute gas of identical hard spheres of mass $m$ = 65.38 amu. The unknown parameter is their diameter $d$. To find it we need the viscosity of the model, and a variational principle bounds that viscosity from below.

## The linearised operator

Let $n$ be the number density, $v_0=\sqrt{2kT/m}$, and $\mathbf c$ the velocity relative to the flow, divided by $v_0$. Write the distribution as $f=f_0(1+h)$, where $f_0$ is the local Maxwellian, proportional to $e^{-c^2}$. Define the weighted product

$$\langle\phi,\psi\rangle=\pi^{-3/2}\int e^{-c^2}\phi\,\psi\,d^3c .$$

For a colliding pair, put $\mathbf c=\mathbf G+\tfrac12 g\,\mathbf e$ and $\mathbf c_1=\mathbf G-\tfrac12 g\,\mathbf e$, with $\mathbf e$ a unit vector. The collision keeps $\mathbf G$ and $g$ and turns $\mathbf e$ into $\mathbf e'$. For hard spheres the differential cross-section is $d^2/4$ in every direction, so

$$Lh=\frac{n v_0 d^2}{4\pi^{3/2}}\int d^3c_1\,e^{-c_1^2}\int d\Omega'\,g\,(h'+h_1'-h-h_1).$$

Multiply $L\psi$ by $\phi$ and integrate with the weight. Two exchanges leave the measure, the factor $g$ and the product $e^{-c^2-c_1^2}$ unchanged: swapping the partners, and swapping $\mathbf e$ with $\mathbf e'$. Averaging the four equivalent forms gives

$$\langle\phi,L\psi\rangle=-\frac{\pi n v_0d^2}{4}\,\big\langle\!\big\langle g\,D\phi\,D\psi\big\rangle\!\big\rangle,\qquad D\phi=\phi+\phi_1-\phi'-\phi_1'.$$

The double brackets denote the average over two Maxwellian velocities and a uniformly distributed $\mathbf e'$. Three properties follow:

1. The right side is symmetric in $\phi$ and $\psi$, so $L$ is symmetric.
2. For $\phi=\psi$ it is not positive, so $A=-L$ is non-negative.
3. It vanishes for $\phi=\psi$ when $D\phi=0$. By the theorem on summational invariants, $\phi$ is then a combination of $1,c_x,c_y,c_z,c^2$.

## From shear flow to a lower bound

Take a steady flow $u_x=\gamma y$ with uniform density and temperature, to first order in $\gamma$. The streaming term is $v_y\,\partial_yf_0=2\gamma c_xc_y f_0$. With $b=c_xc_y$, the Boltzmann equation becomes

$$Lh=2\gamma b,\qquad\text{or}\qquad h=-2\gamma\chi,\quad A\chi=b .$$

The function $b$ is orthogonal to the five invariants. Since the hard-sphere operator has a spectral gap above its null space, $\chi$ exists. It is unique up to invariants, which do not change the shear stress. That stress is $P_{xy}=2nkT\langle b,h\rangle$, and $\mu=-P_{xy}/\gamma$, hence

$$\mu=4nkT\,\langle b,\chi\rangle=4nkT\,\langle\chi,A\chi\rangle .$$

Now choose any trial function $\phi$ with $\langle\phi,A\phi\rangle>0$. Symmetry gives $\langle b,\phi\rangle=\langle\chi,A\phi\rangle$. The Cauchy–Schwarz inequality for the non-negative form $\langle\cdot,A\,\cdot\rangle$ then yields

$$\boxed{\;\mu\;\ge\;4nkT\,\frac{\langle b,\phi\rangle^2}{\langle\phi,A\phi\rangle}\;}$$

A trial function therefore cannot overestimate the viscosity of the model.

## Evaluating the bound for hard spheres

Use the trial functions $\phi_k=c_xc_y\,c^{2k}$ with $k=0,1,\dots,N-1$. At fixed $\mathbf G$ and $g$, the directions $\mathbf e$ and $\mathbf e'$ are independent and uniform. The average of $D\phi_jD\phi_k$ is therefore twice the covariance of the pair sums $\phi_j+\phi_{j,1}$ and $\phi_k+\phi_{k,1}$ over $\mathbf e$.

Let $u$ be the cosine of the angle between $\mathbf G$ and $\mathbf e$, and let $[\;]_u$ mean $\tfrac12\int_{-1}^{1}du$. The squared speeds and two auxiliary quantities are

$$a_\pm=G^2+\tfrac14g^2\pm Ggu,$$

$$x=\tfrac12\big[3(G^2-\tfrac14g^2)^2-a_+a_-\big],\qquad p=\tfrac12\big[3(G+\tfrac12gu)^2-a_+\big].$$

Two vectors $\mathbf c$ and $\mathbf w$ at a fixed angle $\theta$, rotated jointly over all orientations, satisfy

$$\overline{c_xc_y\,w_xw_y}=\tfrac1{15}\,c^2w^2P_2(\cos\theta).$$

Here $x$ is $c^2c_1^2P_2$ for the angle between the partners, and $p$ is $c^2P_2$ for the angle between $\mathbf c$ and $\mathbf G$. The mean pair sum over $\mathbf e$ is $2\beta_kG_xG_y/G^2$ with $\beta_k=[a_+^k\,p]_u$. The covariance, averaged over joint rotations, is thus

$$W_{jk}=\tfrac{2}{15}\Big\{\big[a_+^{j+k+2}+a_+^{j}a_-^{k}\,x\big]_u-2\beta_j\beta_k\Big\}.$$

With $d^3c\,d^3c_1=d^3G\,d^3g$ and $c^2+c_1^2=2G^2+\tfrac12g^2$, the matrix elements are

$$\langle\phi_j,A\phi_k\rangle=8nv_0d^2M_{jk},\qquad M_{jk}=\int_0^\infty\!\!\int_0^\infty G^2g^3e^{-2G^2-g^2/2}\,W_{jk}\,dG\,dg .$$

**One term.** The covariance reduces to $W_{00}=g^4/60$, so $M_{00}=\sqrt{2\pi}/20$. With $\langle b,\phi_0\rangle=1/4$ the bound reads

$$\mu\ge\mu_1=\frac{5}{16}\,\frac{\sqrt{\pi mkT}}{\pi d^2}.$$

**More terms.** The overlaps are $\langle b,\phi_k\rangle=r_k/4$ with $r_0=1$, $r_1=\tfrac72$ and $r_2=\tfrac72\cdot\tfrac92$. Maximising the quotient over the coefficients of the trial function gives

$$\mu\ge Q_N\mu_1,\qquad Q_N=M_{00}\,r^{T}M^{-1}r .$$

| Terms $N$ | $Q_N$ |
|---|---|
| 1 | 1 |
| 2 | 1.01485 |
| 3 | 1.01588 |

The bounds rise because each trial space contains the previous one. For the inference we take as given the rounded value from the numerical solution of the hard-sphere equation, $\mu=Q\mu_1$ with $Q$ = 1.016. The three-term bound lies below it by less than one part in a thousand.

## Inferring the diameter

In the variable $\mathbf c$ the operator $A$ is $nv_0d^2$ times an operator without parameters, so $\mu$, like $\mu_1$, is a pure number times $kT/(v_0d^2)$. Their ratio $Q$ does not depend on temperature. The model therefore predicts

$$\mu(T_i)=\mu_*s_i,\qquad s_i=\sqrt{T_i/T_*},$$

where $T_*$ = 900 K and $\mu_*$ is the viscosity at $T_*$.

**Step 1: fit the viscosity.** Setting the derivative of $\sum_i(\mu_i-\mu_*s_i)^2$ to zero gives

$$\mu_*=\frac{\sum_i s_i\mu_i}{\sum_i s_i^2}.$$

The readings yield $\mu_*$ = 3.734 × 10⁻⁵ Pa s.

**Step 2: invert the model.** Solving $\mu_*=Q\mu_1(d)$ for the diameter gives

$$d=\left[\frac{5Q}{16}\,\frac{\sqrt{\pi mkT_*}}{\pi\mu_*}\right]^{1/2}.$$

The result is $d$ = 0.4197 nm, and the total cross-section is $\pi d^2$ = 0.553 nm².

**Step 3: use the bound.** At fixed $\mu_*$, replacing $Q$ by a lower bound $Q_N$ lowers the diameter. A lower bound on viscosity has become a lower bound on diameter:

| Factor used | Diameter (nm) |
|---|---|
| one-term bound | 0.4164 |
| two-term bound | 0.4195 |
| three-term bound | 0.4197 |
| given $Q$ | 0.4197 |

## How errors in the data carry through

The fit is linear in the readings. If each reading has random variance $\sigma^2$, then

$$u_r^2=\operatorname{var}(\mu_*)=\frac{\sum_i s_i^2\sigma^2}{\left(\sum_i s_i^2\right)^2}=\frac{\sigma^2}{\sum_i s_i^2}.$$

One parameter was fitted to five readings, so $\sigma^2$ is estimated by the sum of squared residuals divided by 4. This gives $\sigma$ = 2.3 × 10⁻⁷ Pa s and a relative random uncertainty $u_r/\mu_*$ = 0.28 %.

A common calibration factor multiplies $\mu_*$ and is not reduced by the fit. A common temperature factor cancels in every $s_i$ but remains in $\sqrt{T_*}$. Differentiating the logarithm of the formula for $d$ at fixed $m$ and $Q$ gives

$$\frac{\delta d}{d}=-\frac12\,\frac{\delta\mu_*}{\mu_*}+\frac14\,\frac{\delta T_*}{T_*}.$$

A viscosity that is read too high makes the atom look too small. For independent errors, with relative calibration uncertainty $u_c$ and relative temperature uncertainty $u_T$,

$$\left(\frac{u_d}{d}\right)^2=\frac14\left[\left(\frac{u_r}{\mu_*}\right)^2+u_c^2\right]+\frac1{16}\,u_T^2 .$$

| Source | Contribution to $u_d/d$ (%) |
|---|---|
| random scatter | 0.14 |
| viscosity calibration | 0.50 |
| temperature scale | 0.12 |
| combined | 0.53 |

The inferred diameter is 0.4197 nm with a standard uncertainty of 0.0022 nm. The cross-section has twice the relative uncertainty, because it varies as $d^2$.

## Which formula the data require

Using $\mu_1$ in place of $Q\mu_1$ shifts the diameter by the relative amount

$$\frac{d_1-d}{d}=Q^{-1/2}-1,$$

which is −0.79 %. Its magnitude exceeds the combined standard uncertainty of the data. The shift has a known sign, and further readings do not remove it.

With the two-term factor the corresponding shift is −0.057 %, smaller in magnitude than a fifth of the combined uncertainty. For these readings the second trial function is worth including, and the largest remaining contribution to the uncertainty is the viscosity calibration.